**Hydrogenic donor on a hard wall: one quarter of the bulk binding**

For an electron confined to $z>0$ with $\psi=0$ at $z=0$ and a donor on the wall, the lowest level is $-R/4$, where $R$ is the bulk donor binding energy, $a$ the bulk orbit radius, and image charges are neglected. The program asserts that $z\,e^{-r/2a}$ solves the problem, and it checks by quadrature, for one trial function, the identity that excludes lower states. A cylindrical finite-volume diagonalization gives $-0.2501\,R$ for the hard wall and $-1.0003\,R$ when the wall condition is changed to zero slope. Further assertions cover the first-order effects of donor depth, barrier leakage and image charges. For $m=0.34\,m_0$ and $\varepsilon=10$, rough values for amorphous indium gallium zinc oxide, the surface binding is 11.6 meV against 46.3 meV in the bulk. Image charges raise it to 26.7 meV against vacuum and 18.9 meV against silicon dioxide. In a 5 nm film without images, the binding counted from the subband edge is 31.6 meV. The program also prints a weak-coupling estimate of the polaron mass and compares the binding with thermal and disorder energies.

## Verification by program

```python
# Result under test: a hydrogenic donor exactly on a hard wall (psi = 0 at z = 0)
# of a thick film binds with Ry/4 when image charges are neglected.
# Ry = m e^4 / (2 (4 pi eps0 eps)^2 hbar^2) : bulk donor binding energy
# a  = 4 pi eps0 eps hbar^2 / (m e^2)       : bulk donor orbit radius
# In units of Ry and a the Hamiltonian is H = -Laplacian - 2/r.
# z: distance from the wall, rho: in-plane distance, r: distance from the donor,
# mu = z/r. "slip" is the length s in the wall condition psi = s dpsi/dz.
# "image" is q = (eps - eps_out)/(eps + eps_out); q = 0 means no image charges.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh


def line_operator(edges, radial=False, slip=0.0):
    """Finite-volume -d2/dz2 or its radial cylindrical form, symmetrized."""
    centers = 0.5 * (edges[1:] + edges[:-1])
    widths = np.diff(edges)
    face = edges if radial else np.ones_like(edges)
    measure = centers * widths if radial else widths
    gaps = np.concatenate(([centers[0] - edges[0] + slip],
                           np.diff(centers), [edges[-1] - centers[-1]]))
    flow = face / gaps
    main = (flow[:-1] + flow[1:]) / measure
    side = -flow[1:-1] / np.sqrt(measure[:-1] * measure[1:])
    return centers, diags([side, main, side], [-1, 0, 1])


def donor_states(depth=0.0, slip=0.0, image=0.0, thickness=40.0,
                 radius=40.0, m_l=0, count=1, cells=120):
    """Lowest energies (Ry) and ground density on a cylindrical grid."""
    assert depth == 0.0 or image == 0.0
    squares = np.linspace(0, 1, cells + 1) ** 2
    below = 0
    if depth > 0:
        below = max(1, round(cells * np.sqrt(depth / (thickness - depth))))
    lower = depth - depth * np.linspace(1, 0, below + 1)[:-1] ** 2
    z_edges = np.concatenate((lower, depth + (thickness - depth) * squares))
    rho, t_rho = line_operator(radius * squares, radial=True)
    z, t_z = line_operator(z_edges, slip=slip)
    rr, zz = np.meshgrid(rho, z, indexing="ij")
    potential = (-2 * (1 + image) / np.hypot(rr, zz - depth)
                 + image / (2 * zz) + m_l ** 2 / rr ** 2)
    h = (kron(t_rho, identity(len(z))) + kron(identity(len(rho)), t_z)
         + diags(potential.ravel()))
    values, vectors = eigsh(h.tocsc(), k=count, sigma=-1.5,
                            v0=np.ones(h.shape[0]))
    order = np.argsort(values)
    density = vectors[:, order[0]].reshape(rr.shape) ** 2
    return values[order], density, rr, zz


def level(**options):
    return donor_states(**options)[0][0]


# --- Symbolic check that z exp(-r/2) solves the problem with energy -1/4
r, mu = sp.symbols("r mu", positive=True)
phi = r * mu * sp.exp(-r / 2)
laplacian = (sp.diff(phi, r, 2) + 2 * sp.diff(phi, r) / r
             + sp.diff((1 - mu ** 2) * sp.diff(phi, mu), mu) / r ** 2)
assert sp.simplify(-laplacian - 2 * phi / r + phi / 4) == 0
assert phi.subs(mu, 0) == 0

# --- Half-space quadrature for functions decaying as exp(-2 kappa r)
lag_x, lag_w = np.polynomial.laguerre.laggauss(20)
leg_x, leg_w = np.polynomial.legendre.leggauss(20)


def half_space(expression, kappa):
    x, m = np.meshgrid(lag_x, 0.5 * (leg_x + 1), indexing="ij")
    radius = x / (2 * kappa)
    values = sp.lambdify((r, mu), expression, "numpy")(radius, m)
    weights = np.outer(lag_w, 0.5 * leg_w) / (2 * kappa)
    return np.sum(weights * values * np.exp(x) * radius ** 2)


def gradient_squared(f):
    return sp.diff(f, r) ** 2 + (1 - mu ** 2) * sp.diff(f, mu) ** 2 / r ** 2


# --- No state lies below phi: energy excess is a sum of squares
factor = 1 + r * mu / 3 - r ** 2 / 10
trial = factor * phi
excess = half_space(gradient_squared(trial) - 2 * trial ** 2 / r
                    + trial ** 2 / 4, 0.5)
squares_sum = half_space(phi ** 2 * gradient_squared(factor), 0.5)
assert squares_sum > 0 and abs(excess / squares_sum - 1) < 1e-8

# --- Equal kinetic cost, half the Coulomb pull, at the same decay constant
kappa = 0.8
parts = []
for shape in (sp.exp(-kappa * r), r * mu * sp.exp(-kappa * r)):
    norm = half_space(shape ** 2, kappa)
    parts.append((half_space(gradient_squared(shape), kappa) / norm,
                  half_space(shape ** 2 / r, kappa) / norm))
assert np.allclose(parts[0], (kappa ** 2, kappa), rtol=1e-8)
assert np.allclose(parts[1], (kappa ** 2, kappa / 2), rtol=1e-8)

# --- Direct diagonalization; tolerances reflect the finite grid
energies, density, rr, zz = donor_states()
wall_level = energies[0]
free_level = level(slip=np.inf)
assert abs(wall_level + 0.25) < 2e-3
assert abs(free_level + 1) < 1e-2
distance = np.hypot(rr, zz)
mean_r = np.sum(density * distance)
mean_z = np.sum(density * zz)
mean_inv_r = np.sum(density / distance)
mean_inv_z = np.sum(density / zz)
assert np.allclose([mean_r, mean_z, mean_inv_r, mean_inv_z],
                   [5, 15 / 4, 1 / 4, 3 / 8], rtol=1e-2)
potential_part = -2 * mean_inv_r
kinetic_part = wall_level - potential_part
assert abs(kinetic_part - 0.25) < 5e-3
series = donor_states(thickness=60.0, radius=60.0, count=2)[0]
side_series = level(thickness=60.0, radius=60.0, m_l=1)
assert np.allclose(series, [-1 / 4, -1 / 9], atol=2e-3)
assert abs(side_series + 1 / 9) < 2e-3

# --- First-order laws; tolerances allow for the next order in the small step
slip_slope = (level(slip=0.01) - wall_level) / 0.01
depth_slope = (level(depth=0.05) - wall_level) / 0.05
image_slope = (level(image=0.05) - level(image=-0.05)) / 0.1
assert abs(slip_slope / (-1 / 8) - 1) < 0.08
assert abs(depth_slope / (-1 / 8) - 1) < 0.15
assert abs(image_slope / (-5 / 16) - 1) < 0.03

# --- Example: rough typical values for amorphous In-Ga-Zn oxide
mass_ratio, eps = 0.34, 10.0
film_nm, thin_nm = 50.0, 5.0
barrier_ev, eps_oxide = 4.0, 3.9
phonon_mev, eps_fast, disorder_mev = 50.0, 4.0, 30.0
temperature = 300.0
mass = mass_ratio * const.m_e
coulomb = const.e ** 2 / (4 * np.pi * const.epsilon_0 * eps)
a_nm = const.hbar ** 2 / (mass * coulomb) * 1e9
ry_mev = mass * coulomb ** 2 / (2 * const.hbar ** 2) / const.e * 1e3

# --- Leakage into a finite barrier, with free-electron mass outside
decay = np.sqrt(2 * const.m_e * barrier_ev * const.e) / const.hbar * 1e-9
leak_nm = 1 / (mass_ratio * decay)
step, well = 0.005, 10.0
n_barrier, n_well = 300, round(well / step)
masses = np.r_[np.ones(n_barrier), mass_ratio * np.ones(n_well)]
unit = const.hbar ** 2 / (2 * const.m_e) / const.e * 1e18
flow = np.r_[2 / masses[0], 2 / (masses[:-1] + masses[1:]), 2 / masses[-1]]
main = unit * (flow[:-1] + flow[1:]) / step ** 2
main[:n_barrier] += barrier_ev
lowest = eigh_tridiagonal(main, -unit * flow[1:-1] / step ** 2,
                          select="i", select_range=(0, 0))[0][0]
leak_numeric = np.pi * np.sqrt(unit / mass_ratio / lowest) - well
assert abs(leak_numeric / leak_nm - 1) < 0.03
leak_binding = -level(slip=leak_nm / a_nm)

# --- Image charges: boundary conditions, then work against the image force
q_vac = (eps - 1) / (eps + 1)
q_oxide = (eps - eps_oxide) / (eps + eps_oxide)
source, side_x, tiny = 1.3, 0.7, 1e-5


def inside(z):
    return (1 / np.hypot(side_x, z - source)
            + q_vac / np.hypot(side_x, z + source)) / eps


def outside(z):
    return 2 / (eps + 1) / np.hypot(side_x, z - source)


assert abs(inside(0) - outside(0)) < 1e-12
slope_in = eps * (inside(tiny) - inside(-tiny)) / (2 * tiny)
slope_out = (outside(tiny) - outside(-tiny)) / (2 * tiny)
assert abs(slope_in - slope_out) < 1e-7
work = quad(lambda z: 2 * q_vac / (2 * z) ** 2, source, np.inf)[0]
assert abs(work - q_vac / (2 * source)) < 1e-8
vacuum_binding = -level(image=q_vac)
oxide_binding = -level(image=q_oxide)
# The first-order energy is a variational upper bound on the level.
assert vacuum_binding > 0.25 + 5 * q_vac / 16 - 2e-3
assert oxide_binding > 0.25 + 5 * q_oxide / 16 - 2e-3

# --- Donor depth and film thickness
depths_nm = [0.3, 1.0, 3.0, 10.0]
depth_binding = [-level(depth=d / a_nm) for d in depths_nm]
assert np.all(np.diff([-wall_level] + depth_binding) > 0)
assert abs(depth_binding[-1] - 1) < 0.02
film = {}
for size in (film_nm, thin_nm):
    edge = (np.pi * a_nm / size) ** 2
    film[size] = (edge, level(thickness=size / a_nm))
assert abs(film[film_nm][1] + 0.25) < 2e-3
thick_binding = film[film_nm][0] - film[film_nm][1]
thin_binding = film[thin_nm][0] - film[thin_nm][1]
assert thin_binding > thick_binding > 0.25

# --- Weak-coupling polaron mass, checked from the second-order phonon sum
wave = np.sqrt(2 * mass * phonon_mev * 1e-3 * const.e) / const.hbar
alpha = (const.e ** 2 / (4 * np.pi * const.epsilon_0)
         * (1 / eps_fast - 1 / eps) * wave
         / (2 * phonon_mev * 1e-3 * const.e))
k = 0.1


def phonon_term(x):
    return np.log1p(4 * k * x / (1 + x * x - 2 * k * x)) / (2 * k * x)


shift = -quad(phonon_term, 0, np.inf, epsabs=1e-11, limit=200)[0] / np.pi
assert abs((-1 - shift) / k ** 2 - 1 / 6) < 2e-3
polaron_rise = 100 * alpha / 6
thermal_mev = const.k * temperature / const.e * 1e3
overlap_cm2 = 1 / (2 * mean_r * a_nm * 1e-7) ** 2


def show(label, value, unit_name, digits=3):
    print(f"{label}: {value:.{digits}f} {unit_name}")


show("Effective mass (rough input)", mass_ratio, "m0", 2)
show("Static permittivity (rough input)", eps, "eps0", 1)
show("Bulk orbit radius a", a_nm, "nm")
show("Bulk binding Ry", ry_mev, "meV", 2)
show("Surface binding Ry/4", ry_mev / 4, "meV", 2)
show("Surface binding Ry/4", ry_mev / 4000, "eV", 5)
show("Grid level, hard wall", wall_level, "Ry", 4)
show("Grid level, zero-slope wall", free_level, "Ry", 4)
show("Grid second level, m_l=0", series[1], "Ry", 4)
show("Grid lowest level, m_l=1", side_series, "Ry", 4)
show("Trial decay constant", kappa, "1/a", 2)
show("Trial kinetic energy, no node", parts[0][0], "Ry")
show("Trial kinetic energy, node", parts[1][0], "Ry")
show("Trial mean 1/r, no node", parts[0][1], "1/a")
show("Trial mean 1/r, node", parts[1][1], "1/a")
show("Surface state kinetic energy", kinetic_part * ry_mev, "meV", 2)
show("Surface state Coulomb energy", potential_part * ry_mev, "meV", 2)
show("Surface state mean r", mean_r * a_nm, "nm", 2)
show("Surface state mean z", mean_z * a_nm, "nm", 2)
show("Grid slope with wall slip", slip_slope, "Ry/a", 4)
show("Grid slope with donor depth", depth_slope, "Ry/a", 4)
show("Grid slope with image factor q", image_slope, "Ry", 4)
show("Image factor q, vacuum", q_vac, "(no unit)")
show("Binding with images, vacuum", vacuum_binding * ry_mev, "meV", 2)
show("Outer oxide permittivity (rough input)", eps_oxide, "eps0", 1)
show("Image factor q, SiO2", q_oxide, "(no unit)")
show("Binding with images, SiO2", oxide_binding * ry_mev, "meV", 2)
show("Barrier height (rough input)", barrier_ev, "eV", 1)
show("Leakage length, formula", leak_nm, "nm")
show("Leakage length, 1D grid", leak_numeric, "nm")
show("Binding with leakage", leak_binding * ry_mev, "meV", 2)
for d, b in zip(depths_nm, depth_binding):
    show(f"Binding at donor depth {d:.1f} nm", b * ry_mev, "meV", 2)
for size, binding in ((film_nm, thick_binding), (thin_nm, thin_binding)):
    show(f"Subband edge, {size:.0f} nm film", film[size][0] * ry_mev, "meV", 2)
    show(f"Donor level, {size:.0f} nm film", film[size][1] * ry_mev, "meV", 2)
    show(f"Binding from subband, {size:.0f} nm film", binding * ry_mev,
         "meV", 2)
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", thermal_mev, "meV", 2)
print(f"Sheet density at donor spacing 2<r>: {overlap_cm2:.2e} cm^-2")
show("Phonon energy (rough input)", phonon_mev, "meV", 0)
show("Fast permittivity (rough input)", eps_fast, "eps0", 1)
show("Polaron coupling alpha", alpha, "(no unit)", 2)
show("Polaron mass rise, weak coupling", polaron_rise, "percent", 1)
show("Disorder potential (rough input)", disorder_mev, "meV", 0)
show("Disorder / surface binding", disorder_mev / (ry_mev / 4), "(ratio)", 2)
print("every check passed")
```

Printed output:

```
Effective mass (rough input): 0.34 m0
Static permittivity (rough input): 10.0 eps0
Bulk orbit radius a: 1.556 nm
Bulk binding Ry: 46.26 meV
Surface binding Ry/4: 11.56 meV
Surface binding Ry/4: 0.01156 eV
Grid level, hard wall: -0.2501 Ry
Grid level, zero-slope wall: -1.0003 Ry
Grid second level, m_l=0: -0.1112 Ry
Grid lowest level, m_l=1: -0.1112 Ry
Trial decay constant: 0.80 1/a
Trial kinetic energy, no node: 0.640 Ry
Trial kinetic energy, node: 0.640 Ry
Trial mean 1/r, no node: 0.800 1/a
Trial mean 1/r, node: 0.400 1/a
Surface state kinetic energy: 11.58 meV
Surface state Coulomb energy: -23.15 meV
Surface state mean r: 7.78 nm
Surface state mean z: 5.83 nm
Grid slope with wall slip: -0.1262 Ry/a
Grid slope with donor depth: -0.1306 Ry/a
Grid slope with image factor q: -0.3128 Ry
Image factor q, vacuum: 0.818 (no unit)
Binding with images, vacuum: 26.70 meV
Outer oxide permittivity (rough input): 3.9 eps0
Image factor q, SiO2: 0.439 (no unit)
Binding with images, SiO2: 18.87 meV
Barrier height (rough input): 4.0 eV
Leakage length, formula: 0.287 nm
Leakage length, 1D grid: 0.287 nm
Binding with leakage: 12.81 meV
Binding at donor depth 0.3 nm: 12.91 meV
Binding at donor depth 1.0 nm: 19.58 meV
Binding at donor depth 3.0 nm: 42.19 meV
Binding at donor depth 10.0 nm: 46.27 meV
Subband edge, 50 nm film: 0.44 meV
Donor level, 50 nm film: -11.57 meV
Binding from subband, 50 nm film: 12.01 meV
Subband edge, 5 nm film: 44.24 meV
Donor level, 5 nm film: 12.67 meV
Binding from subband, 5 nm film: 31.57 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Sheet density at donor spacing 2<r>: 4.13e+11 cm^-2
Phonon energy (rough input): 50 meV
Fast permittivity (rough input): 4.0 eps0
Polaron coupling alpha: 1.44 (no unit)
Polaron mass rise, weak coupling: 24.0 percent
Disorder potential (rough input): 30 meV
Disorder / surface binding: 2.59 (ratio)
every check passed
```
